# Madelung constants of rocksalt, caesium chloride and zincblende by Ewald summation: a program that tests the result

```python
# Result under test: Ewald summation gives the Madelung constants
#   M = 1.747565 (rocksalt), 1.762675 (CsCl type), 1.638055 (zincblende),
# where the energy per ion pair is E = -M e^2/(4 pi eps0 d).
# Symbols: d nearest-neighbour distance (unit of length), eta splitting
# parameter, q ion charge in units of e, G reciprocal-lattice vector,
# S = sum_j q_j cos(G.(tau_i - tau_j)) seen from ion i, Omega cell volume.
# For the positive ion, the Ewald formula is
#   M = 2 eta/sqrt(pi) - sum' q erfc(eta r)/r
#       - (4 pi/Omega) sum_{G != 0} S exp(-G^2/(4 eta^2))/G^2.
# Independent roads: radially averaged direct sums and finite cubes of ions.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.special import erf, erfc

CHARGES = np.array([1.0, -1.0])
FCC = 0.5 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)


def make_structure(a, unit_vectors, second_ion):
    positions = np.array([[0.0, 0.0, 0.0], second_ion]) * a
    return a, a * unit_vectors, positions


STRUCTURES = {
    "rocksalt": make_structure(2.0, FCC, [0.5, 0, 0]),
    "CsCl": make_structure(2 / np.sqrt(3), np.eye(3), [0.5, 0.5, 0.5]),
    "zincblende": make_structure(4 / np.sqrt(3), FCC, [0.25, 0.25, 0.25]),
}
STATED = {"rocksalt": 1.747565, "CsCl": 1.762675, "zincblende": 1.638055}


def lattice_points(vectors, radius):
    """All lattice points inside a sphere (and some outside it)."""
    bounds = np.ceil(radius * np.linalg.norm(np.linalg.inv(vectors), axis=0))
    axes = [np.arange(-b, b + 1) for b in bounds]
    grid = np.stack(np.meshgrid(*axes, indexing="ij"), axis=-1)
    return grid.reshape(-1, 3) @ vectors


def neighbours(structure, site, radius):
    """Distances and charges of all other ions within the radius."""
    _, vectors, positions = structure
    points = lattice_points(vectors, radius + 2.0)
    distances, charges = [], []
    for position, charge in zip(positions, CHARGES):
        r = np.linalg.norm(points + position - positions[site], axis=1)
        r = r[(r > 1e-8) & (r < radius)]
        distances.append(r)
        charges.append(np.full(r.size, charge))
    return np.concatenate(distances), np.concatenate(charges)


def ewald_terms(structure, eta, site=0):
    """Separate contributions to M from ions, G vectors and self term."""
    _, vectors, positions = structure
    own = CHARGES[site]
    r, q = neighbours(structure, site, 6.5 / eta)
    real = -own * q * erfc(eta * r) / r
    volume = abs(np.linalg.det(vectors))
    g_vectors = lattice_points(2 * np.pi * np.linalg.inv(vectors).T, 13 * eta)
    g = np.linalg.norm(g_vectors, axis=1)
    keep = (g > 1e-8) & (g < 13 * eta)
    g_vectors, g = g_vectors[keep], g[keep]
    factor = np.cos(g_vectors @ (positions[site] - positions).T) @ CHARGES
    recip = -own * 4 * np.pi / volume * factor
    recip = recip * np.exp(-g**2 / (4 * eta**2)) / g**2
    return (r, q, real), (g, factor, recip), 2 * eta / np.sqrt(np.pi)


def ewald_madelung(structure, eta, site=0):
    ions, waves, self_term = ewald_terms(structure, eta, site)
    return ions[2].sum() + waves[2].sum() + self_term


# Direct sum averaged over the sphere radius with a Gaussian weight
MEAN_RADIUS, WIDTH = 14.0, 2.5
OUTER = MEAN_RADIUS + 6 * WIDTH


def radial_weight(r):
    return 0.5 * erfc((r - MEAN_RADIUS) / WIDTH)


def averaged_direct_sum(structure, site):
    r, q = neighbours(structure, site, OUTER)
    return -CHARGES[site] * np.sum(q * radial_weight(r) / r)


def cube_energy(n):
    """Pair energy of n^3 alternating unit charges at spacing d."""
    k = np.arange(-(n - 1), n)
    weight = (n - np.abs(k)) * np.where(k % 2 == 0, 1.0, -1.0)
    r = np.sqrt(k[:, None, None]**2 + k[None, :, None]**2
                + k[None, None, :]**2.0)
    r[n - 1, n - 1, n - 1] = np.inf
    total = np.einsum("i,j,k,ijk->", weight, weight, weight, 1 / r,
                      optimize=True)
    return 0.5 * total


# Gaussian charge: potential, central value, transform, short-range average
eta = 1.5


def gaussian(s):
    return eta**3 / np.pi**1.5 * np.exp(-eta**2 * s**2)


for r in (0.3, 1.0, 1.7):
    inside = quad(lambda s: 4 * np.pi * gaussian(s) * s**2, 0, r)[0]
    outside = quad(lambda s: 4 * np.pi * gaussian(s) * s, r, 8)[0]
    assert abs(inside / r + outside - erf(eta * r) / r) < 1e-9
centre = quad(lambda s: 4 * np.pi * gaussian(s) * s, 0, 8)[0]
assert abs(centre - 2 * eta / np.sqrt(np.pi)) < 1e-9
for g in (1.0, 3.0, 5.4):
    transform = quad(lambda s: 4 * np.pi * gaussian(s) * s * np.sin(g * s) / g,
                     0, 8, limit=200)[0]
    assert abs(transform - np.exp(-g**2 / (4 * eta**2))) < 1e-9
short_integral = quad(lambda s: 4 * np.pi * s * erfc(eta * s), 0, 8)[0]
assert abs(short_integral - np.pi / eta**2) < 1e-9

# The averaged sphere keeps the Coulomb coefficient 4 pi/G^2 at G != 0
for g in (3 * np.pi / 2, np.sqrt(3) * np.pi):
    ratio = g * quad(radial_weight, 0, OUTER, weight="sin", wvar=g,
                     limit=500)[0]
    assert abs(ratio - 1) < 1e-8

print(f"eta = {eta:.2f} /d; self term in M = {2*eta/np.sqrt(np.pi):.8f}")
print("dM: dimensionless shell contribution; n: shell population")
THRESHOLD = 5e-8
madelung = {}
largest_eta_change = 0.0
for name, structure in STRUCTURES.items():
    a, vectors, positions = structure
    volume = abs(np.linalg.det(vectors))
    ions, waves, self_term = ewald_terms(structure, eta)
    assert abs(ions[0].min() - 1) < 1e-12
    print(f"{name}: a = {a:.6f} d, Omega = {volume:.6f} d^3")
    listed = self_term
    for kind, (length, source, terms) in (("r", ions), ("G", waves)):
        unit, symbol = ("d", "q") if kind == "r" else ("/d", "S")
        shells, label = np.unique(np.round(length, 6), return_inverse=True)
        for index, shell in enumerate(shells):
            members = label == index
            amount = terms[members].sum()
            if abs(amount) > THRESHOLD:
                assert np.ptp(source[members]) < 1e-9
                listed += amount
                print(f" {kind}={shell:.6f} {unit} n={members.sum()} "
                      f"{symbol}={source[members][0]:+.0f} dM={amount:+.8f}")
    value = ewald_madelung(structure, eta)
    madelung[name] = value
    assert abs(listed - value) < 2e-7
    assert abs(value - STATED[name]) < 5.1e-7
    for site in (0, 1):
        for other_eta in (1.0, 1.5, 2.5):
            change = abs(ewald_madelung(structure, other_eta, site) - value)
            largest_eta_change = max(largest_eta_change, change)
        assert abs(averaged_direct_sum(structure, site) - value) < 1e-8
    print(f" ion sum={ions[2].sum():+.8f}, G sum={waves[2].sum():+.8f}")
    print(f" M Ewald={value:.8f}, from listed shells={listed:.8f}")
    print(f" M averaged direct sum={averaged_direct_sum(structure, 0):.8f}")
assert largest_eta_change < 1e-10
print(f"largest change of M, eta=1.0,1.5,2.5 /d: {largest_eta_change:.0e}")

# Sharp spheres in rocksalt: charge sign follows the parity of r^2
axis = np.arange(-25, 26)
square = (axis[:, None, None]**2 + axis[None, :, None]**2
          + axis[None, None, :]**2).ravel()
population = np.bincount(square)[:626]
r_squared = np.arange(1, 626)
signs = np.where(r_squared % 2 == 0, 1.0, -1.0)
partial = np.cumsum(-signs * population[1:] / np.sqrt(r_squared))
window = partial[r_squared >= 400]
assert window.max() - window.min() > 1.0
print(f"rocksalt sharp spheres, radius 20 to 25 d: "
      f"{window.min():.3f} to {window.max():.3f}")

# Finite rocksalt cubes: volume, face, edge, corner, corner-corner terms
sizes = np.array([16, 24, 32, 40, 48])
energies = np.array([cube_energy(int(n)) for n in sizes])
scaled = sizes / sizes[-1]
design = np.stack([scaled**p for p in (3.0, 2.0, 1.0, 0.0, -1.0)], axis=1)
bulk = np.linalg.solve(design, energies)[0] / sizes[-1]**3
cube_madelung = -2 * bulk
assert abs(cube_madelung - madelung["rocksalt"]) < 1e-6
raw = -2 * energies[-1] / sizes[-1]**3
print(f"rocksalt cube, {sizes[-1]} ions per edge: -E/pair = {raw:.6f} e^2/"
      "(4 pi eps0 d)")
print(f"rocksalt M from cubes of {sizes[0]} to {sizes[-1]} ions per edge: "
      f"{cube_madelung:.6f}")

# Energies at a round model distance
distance_nm = 0.25
coulomb_ev = constants.e / (4 * np.pi * constants.epsilon_0
                            * distance_nm * 1e-9)
print(f"model distance d = {distance_nm:.2f} nm")
print(f"e^2/(4 pi eps0 d) = {coulomb_ev:.5f} eV")
for name, value in madelung.items():
    print(f"{name}: E per ion pair = {-value * coulomb_ev:.4f} eV")
print("OK")
```

Running it gives:

```
eta = 1.50 /d; self term in M = 1.69256875
dM: dimensionless shell contribution; n: shell population
rocksalt: a = 2.000000 d, Omega = 2.000000 d^3
 r=1.000000 d n=6 q=-1 dM=+0.20336912
 r=1.414214 d n=12 q=+1 dM=-0.02290853
 r=1.732051 d n=8 q=-1 dM=+0.00110188
 r=2.000000 d n=6 q=+1 dM=-0.00006627
 r=2.236068 d n=24 q=-1 dM=+0.00002255
 r=2.449490 d n=24 q=+1 dM=-0.00000199
 G=5.441398 /d n=8 S=+2 dM=-0.12650488
 G=10.419484 /d n=24 S=+2 dM=-0.00001603
 ion sum=+0.18151675, G sum=-0.12652091
 M Ewald=1.74756459, from listed shells=1.74756460
 M averaged direct sum=1.74756459
CsCl: a = 1.154701 d, Omega = 1.539601 d^3
 r=1.000000 d n=8 q=-1 dM=+0.27115883
 r=1.154701 d n=6 q=+1 dM=-0.07433552
 r=1.632993 d n=12 q=+1 dM=-0.00390943
 r=1.914854 d n=24 q=-1 dM=+0.00060976
 r=2.000000 d n=8 q=+1 dM=-0.00008836
 r=2.309401 d n=6 q=+1 dM=-0.00000250
 r=2.516611 d n=24 q=-1 dM=+0.00000089
 r=2.581989 d n=24 q=+1 dM=-0.00000040
 G=5.441398 /d n=6 S=+2 dM=-0.12325099
 G=9.424778 /d n=8 S=+2 dM=-0.00007604
 G=12.167336 /d n=24 S=+2 dM=-0.00000019
 ion sum=+0.19343325, G sum=-0.12332723
 M Ewald=1.76267477, from listed shells=1.76267479
 M averaged direct sum=1.76267477
zincblende: a = 2.309401 d, Omega = 3.079201 d^3
 r=1.000000 d n=4 q=-1 dM=+0.13557941
 r=1.632993 d n=12 q=+1 dM=-0.00390943
 r=1.914854 d n=12 q=-1 dM=+0.00030488
 r=2.309401 d n=6 q=+1 dM=-0.00000250
 r=2.516611 d n=12 q=-1 dM=+0.00000045
 G=4.712389 /d n=8 S=+1 dM=-0.12468115
 G=5.441398 /d n=6 S=+2 dM=-0.06162550
 G=9.023538 /d n=24 S=+1 dM=-0.00014161
 G=9.424778 /d n=8 S=+2 dM=-0.00003802
 G=11.859252 /d n=24 S=+1 dM=-0.00000011
 G=12.167336 /d n=24 S=+2 dM=-0.00000010
 ion sum=+0.13197280, G sum=-0.18648649
 M Ewald=1.63805505, from listed shells=1.63805507
 M averaged direct sum=1.63805505
largest change of M, eta=1.0,1.5,2.5 /d: 1e-15
rocksalt sharp spheres, radius 20 to 25 d: -17.642 to 16.034
rocksalt cube, 48 ions per edge: -E/pair = 1.739292 e^2/(4 pi eps0 d)
rocksalt M from cubes of 16 to 48 ions per edge: 1.747565
model distance d = 0.25 nm
e^2/(4 pi eps0 d) = 5.75986 eV
rocksalt: E per ion pair = -10.0657 eV
CsCl: E per ion pair = -10.1528 eV
zincblende: E per ion pair = -9.4350 eV
OK
```
